# Band-centre conductance of a (10,10) nanotube with one missing site: test program

```python
# Result under test: deleting one site from an infinite (n,n) carbon tube
# lowers the band-centre transmission per spin from 2 to 1, so that the
# conductance falls from 4e^2/h to 2e^2/h.
# Model: one pi orbital per atom, nearest-neighbour hopping -t.
# g(E): clean-tube Green function on the site that is deleted.
# M: number of open channels. Claim: T = M - (Im g)^2/|g|^2.
# Energies are in eV; lattice positions are in units of the bond length.
import numpy as np
from scipy.linalg import ordqz
from scipy.optimize import brentq
from scipy.constants import e, h, k

t = 2.7
bond_nm = 0.142
n_tube = 10
eta = 1e-6
temperature = 300.0


class Tube:
    def __init__(self, n, second_hop=0.0, ring_factor=1.0):
        self.n = n
        self.N = 4 * n
        half = np.sqrt(3) / 2
        pos = []
        for j in range(n):
            pos += [(3*j, 0), (3*j + 1, 0),
                    (3*j + 1.5, half), (3*j + 2.5, half)]
        pos = np.array(pos, float)
        length = 3.0 * n

        def block(cell_shift):
            dx = pos[None, :, 0] - pos[:, None, 0]
            dx -= length * np.round(dx / length)
            dz = pos[None, :, 1] - pos[:, None, 1]
            dz = dz + cell_shift * np.sqrt(3)
            d = np.hypot(dx, dz)
            near = np.abs(d - 1) < 1e-6
            along_ring = near & (np.abs(dz) < 1e-6)
            second = np.abs(d - np.sqrt(3)) < 1e-6
            out = -t * near - second_hop * second
            return out - t * (ring_factor - 1) * along_ring

        self.H0 = block(0)
        self.H1 = block(1)
        self.cache = {}

    def decay_sigma(self, z, forward):
        # Self-energy from the subspace of waves decaying into the lead.
        N = self.N
        back = forward.T
        one, zero = np.eye(N), np.zeros((N, N))
        A = np.block([[zero, one], [-back, z*one - self.H0]])
        B = np.block([[one, zero], [zero, forward]]).astype(complex)
        out = ordqz(A.astype(complex), B, sort='iuc', output='complex')
        alpha, beta, Z = out[2], out[3], out[5]
        assert np.sum(np.abs(alpha) < np.abs(beta)) == N
        step = Z[N:, :N] @ np.linalg.inv(Z[:N, :N])
        return forward @ step

    def sigmas(self, E):
        key = round(float(E), 9)
        if key not in self.cache:
            z = E + 1j*eta
            self.cache[key] = (self.decay_sigma(z, self.H1.T),
                               self.decay_sigma(z, self.H1))
        return self.cache[key]

    def device(self):
        up = np.diag(np.ones(2), 1)
        return (np.kron(np.eye(3), self.H0) + np.kron(up, self.H1)
                + np.kron(up.T, self.H1.T))

    def solve(self, E, remove=False, changes=()):
        # Three cells between leads; the chosen site is in the middle cell.
        N = self.N
        H = self.device().astype(complex)
        for i, j, value in changes:
            H[i, j] += value
            if i != j:
                H[j, i] += value
        left, right = self.sigmas(E)
        H[:N, :N] += left
        H[-N:, -N:] += right
        keep = np.arange(3*N)
        if remove:
            keep = np.delete(keep, N)
        H = H[np.ix_(keep, keep)]
        G = np.linalg.inv((E + 1j*eta)*np.eye(len(keep)) - H)
        gam_l = 1j*(left - left.conj().T)
        gam_r = 1j*(right - right.conj().T)
        corner = G[:N, -N:]
        flux = gam_l @ corner @ gam_r @ corner.conj().T
        values = np.sort(np.linalg.eigvals(flux).real)[::-1]
        return np.trace(flux).real, values, G[N, N]

    def bloch(self, ka):
        hop = self.H1*np.exp(1j*ka)
        return self.H0 + hop + hop.conj().T


def site_green(E, n):
    # Closed form of the band integral for the clean tube, in 1/eV.
    z = (np.asarray(E, float) + 1j*eta) / t
    total = np.zeros_like(z)
    for q in range(2*n):
        angle = np.pi*q/n
        s = np.sqrt(z*z - np.sin(angle)**2)
        cp = (-np.cos(angle) + s)/2
        cm = (-np.cos(angle) - s)/2
        rp = np.sqrt(cp - 1)*np.sqrt(cp + 1)
        rm = np.sqrt(cm - 1)*np.sqrt(cm + 1)
        total = total + z/(4*s)*(1/rp - 1/rm)
    return total/(2*n*t)


def formula_T(M, g, inverse_U=0.0):
    return M - g.imag**2/np.abs(g - inverse_U)**2


tube = Tube(n_tube)
N = tube.N

# Band crossing: slope and equal site weights from Bloch diagonalization.
delta = 1e-3
levels, states = np.linalg.eigh(tube.bloch(2*np.pi/3 + delta))
pair = np.argsort(np.abs(levels))[:2]
slope = np.mean(np.abs(levels[pair]))/delta
weights = np.abs(states[:, pair])**2
assert abs(slope/(np.sqrt(3)*t/2) - 1) < 2e-3
assert np.max(np.abs(weights - 1/N)) < 1e-8

# Main result and its transmission eigenvalues.
T_clean, _, g_clean = tube.solve(0.0)
T_vac, tau, _ = tube.solve(0.0, remove=True)
assert abs(T_clean - 2) < 1e-4
assert abs(T_vac - 1) < 1e-4
assert abs(tau[0] - 1) < 1e-4 and abs(tau[1]) < 1e-4
assert abs(g_clean + 1j/(np.sqrt(3)*n_tube*t)) < 1e-6

# Compare scattering with the formula, using an independent band count.
ka_grid = np.linspace(0, 2*np.pi, 601) + 0.0013
bands = np.array([np.linalg.eigvalsh(tube.bloch(x)) for x in ka_grid])
profile = []
for E in (0.05, 0.10, 0.30, 0.70, 1.20):
    below = np.sum(bands < E, axis=1)
    M = int(np.sum(np.abs(np.diff(below)))//2)
    clean, _, g_num = tube.solve(E)
    broken, values, _ = tube.solve(E, remove=True)
    g_band = site_green(E, n_tube)
    assert abs(clean - M) < 1e-4
    assert abs(g_num - g_band) < 1e-6
    assert abs(broken - formula_T(M, g_band)) < 1e-4
    if M == 2:
        assert abs(values[0] - 1) < 1e-4
    profile.append((E, M, broken))

# The band-centre result does not depend on this particular radius.
for other_n in (5, 7):
    other = Tube(other_n)
    assert abs(other.solve(0.0)[0] - 2) < 1e-4
    assert abs(other.solve(0.0, remove=True)[0] - 1) < 1e-4

# A finite on-site potential is not equivalent to a missing site.
U_half = np.sqrt(3)*n_tube*t
T_U10 = tube.solve(0.0, changes=[(N, N, 10.0)])[0]
T_Uhalf = tube.solve(0.0, changes=[(N, N, U_half)])[0]
assert abs(T_U10 - formula_T(2, site_green(0.0, n_tube), 0.1)) < 1e-4
assert abs(T_Uhalf - 1.5) < 1e-4

# Width of the dip and thermal average at fixed chemical potential zero.
half_energy = brentq(
    lambda E: formula_T(2, site_green(E, n_tube)) - 1.5, 0.001, 0.5)
assert abs(tube.solve(half_energy, remove=True)[0] - 1.5) < 1e-4
kT = k*temperature/e
E_grid = np.linspace(-0.8, 0.8, 8001)
thermal = 1/(4*kT*np.cosh(E_grid/(2*kT))**2)
dE = E_grid[1] - E_grid[0]
assert abs(np.sum(thermal)*dE - 1) < 1e-6
T_warm = np.sum(thermal*formula_T(2, site_green(E_grid, n_tube)))*dE

# Second-neighbour hopping breaks the bipartite symmetry.
t2 = 0.1
tube2 = Tube(n_tube, second_hop=t2)
crossing = 3*t2
T2_clean, _, g2 = tube2.solve(crossing)
T2_vac = tube2.solve(crossing, remove=True)[0]
x_estimate = -np.sqrt(3)*n_tube*t2/t
x_numeric = g2.real/abs(g2.imag)
assert abs(T2_clean - 2) < 1e-4
assert abs(T2_vac - formula_T(2, g2)) < 1e-4
assert abs(x_numeric/x_estimate - 1) < 0.02

# Curvature estimate: misalignment weakens bonds along the circumference.
radius_nm = 3*n_tube*bond_nm/(2*np.pi)
ring_factor = np.cos(bond_nm/radius_nm)
curved = Tube(n_tube, ring_factor=ring_factor)
assert abs(curved.solve(0.0)[0] - 2) < 1e-4
T_curved = curved.solve(0.0, remove=True)[0]
assert abs(T_curved - 1) < 1e-4

# Crude local changes beside the vacancy, with assumed strengths.
neighbours = np.flatnonzero(np.abs(tube.device()[N]) > 1e-9)
assert len(neighbours) == 3
new_hop, site_shift = 1.35, 0.5
axial = [(neighbours[0], neighbours[2], -new_hop)]
tilted = [(neighbours[1], neighbours[2], -new_hop)]
shifted = [(i, i, site_shift) for i in neighbours]
cases = [("new axial bond", tube, 0.0, axial),
         ("new tilted bond", tube, 0.0, tilted),
         ("neighbour shift", tube, 0.0, shifted),
         ("second-neighbour hopping", tube2, crossing, [])]
scan = np.linspace(-0.72, 0.72, 25)
case_results = []
for name, model, centre, changes in cases:
    at_centre = model.solve(centre, True, changes)[0]
    curve = [model.solve(centre + E, True, changes)[0] for E in scan]
    low = int(np.argmin(curve))
    case_results.append((name, at_centre, scan[low], curve[low]))

G0 = 2*e*e/h
print(f"tube indices: ({n_tube},{n_tube}); atoms per cell: {N}")
print(f"nearest-neighbour hopping t: {t:.2f} eV")
print(f"bond length: {bond_nm:.3f} nm; tube radius: {radius_nm:.3f} nm")
print(f"numerical broadening eta: {eta:.1e} eV")
print(f"band slope |dE/d(ka)|: {slope:.4f} eV")
print(f"site weight of a crossing state: {weights.mean():.5f}")
print(f"first gapped subband edge: {t*np.sin(np.pi/n_tube):.4f} eV")
print(f"Im g at band centre: {g_clean.imag:.6f} 1/eV")
print(f"|Re g| at band centre: {abs(g_clean.real):.1e} 1/eV")
print(f"clean transmission at E=0: {T_clean:.5f}")
print(f"vacancy transmission at E=0: {T_vac:.5f}")
print(f"vacancy eigenvalues: {tau[0]:.5f}, {abs(tau[1]):.5f}")
print(f"conductance unit 2e^2/h: {G0*1e6:.3f} microsiemens")
print(f"clean conductance: {G0*T_clean*1e6:.2f} microsiemens")
print(f"vacancy conductance: {G0*T_vac*1e6:.2f} microsiemens")
for E, M, value in profile:
    print(f"E={E:.2f} eV: clean channels {M}, vacancy T {value:.4f}")
print(f"half-depth energy (T=1.5): {half_energy:.4f} eV")
print(f"site potential 10 eV, no deletion: T {T_U10:.4f}")
print(f"site potential {U_half:.2f} eV, no deletion: T {T_Uhalf:.4f}")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"thermally averaged vacancy T: {T_warm:.4f}")
print(f"thermally averaged conductance: {G0*T_warm*1e6:.2f} microsiemens")
print(f"second-neighbour hopping: {t2:.2f} eV")
print(f"shifted band crossing: {crossing:.2f} eV")
print(f"Re g/|Im g| there: {x_numeric:.4f}; estimate {x_estimate:.4f}")
print(f"curvature bond factor: {ring_factor:.4f}; T {T_curved:.5f}")
print(f"assumed new-bond hopping magnitude: {new_hop:.2f} eV")
print(f"assumed neighbour site shift: {site_shift:.2f} eV")
print(f"scan spacing: {scan[1]-scan[0]:.2f} eV; limits +/-{scan[-1]:.2f} eV")
for name, value, position, lowest in case_results:
    print(f"{name}: T at crossing {value:.4f}")
    print(f"  lowest scanned T {lowest:.4f} at offset {position:+.2f} eV")
print("finished without a failed check")
```

Running it gives:

```
tube indices: (10,10); atoms per cell: 40
nearest-neighbour hopping t: 2.70 eV
bond length: 0.142 nm; tube radius: 0.678 nm
numerical broadening eta: 1.0e-06 eV
band slope |dE/d(ka)|: 2.3386 eV
site weight of a crossing state: 0.02500
first gapped subband edge: 0.8343 eV
Im g at band centre: -0.021383 1/eV
|Re g| at band centre: 8.3e-12 1/eV
clean transmission at E=0: 1.99999
vacancy transmission at E=0: 1.00000
vacancy eigenvalues: 1.00000, 0.00000
conductance unit 2e^2/h: 77.481 microsiemens
clean conductance: 154.96 microsiemens
vacancy conductance: 77.48 microsiemens
E=0.05 eV: clean channels 2, vacancy T 1.0601
E=0.10 eV: clean channels 2, vacancy T 1.2047
E=0.30 eV: clean channels 2, vacancy T 1.7122
E=0.70 eV: clean channels 2, vacancy T 1.9613
E=1.20 eV: clean channels 6, vacancy T 5.5664
half-depth energy (T=1.5): 0.1949 eV
site potential 10 eV, no deletion: T 1.9563
site potential 46.77 eV, no deletion: T 1.5000
temperature: 300 K; kT: 0.02585 eV
thermally averaged vacancy T: 1.0471
thermally averaged conductance: 81.13 microsiemens
second-neighbour hopping: 0.10 eV
shifted band crossing: 0.30 eV
Re g/|Im g| there: -0.6442; estimate -0.6415
curvature bond factor: 0.9781; T 1.00000
assumed new-bond hopping magnitude: 1.35 eV
assumed neighbour site shift: 0.50 eV
scan spacing: 0.06 eV; limits +/-0.72 eV
new axial bond: T at crossing 1.8158
  lowest scanned T 1.0006 at offset -0.36 eV
new tilted bond: T at crossing 1.7744
  lowest scanned T 0.9998 at offset -0.36 eV
neighbour shift: T at crossing 1.5171
  lowest scanned T 1.0176 at offset +0.18 eV
second-neighbour hopping: T at crossing 1.2933
  lowest scanned T 1.0011 at offset -0.12 eV
finished without a failed check
```
